# Effective methyl diameter from a saturation density under two packing rules: a program that tests the result

```python
# Result under test: a saturated layer of n = 5 methyls per nm^2, modelled as
# hard disks of diameter d, gives d = sqrt(4*theta/(pi*n)), where theta is the
# covered fraction: d = 0.48 nm for hexagonal packing (theta = pi/(2*sqrt(3)))
# and d = 0.37 nm for random sequential adsorption, RSA (theta = 0.547).
# RSA: disks land singly at random, never move, and are refused on overlap.
import numpy as np
from scipy import constants as const
from scipy.spatial import cKDTree, Delaunay

rng = np.random.default_rng(20)


def diameter(theta, n):
    return np.sqrt(4 * theta / (np.pi * n))


def insert(placed, groups, box, d):
    """Try groups of k disks in order; shape of groups is (m, k, 2)."""
    m, k, _ = groups.shape
    if len(placed):
        tree = cKDTree(placed, boxsize=box)
        gap = tree.query(groups.reshape(-1, 2))[0].reshape(m, k).min(axis=1)
        groups = groups[gap >= d]
    if len(groups) == 0:
        return placed
    flat = groups.reshape(-1, 2)
    neighbours = cKDTree(flat, boxsize=box).query_ball_point(flat, d)
    keep = np.ones(len(groups), dtype=bool)
    for g in range(len(groups)):
        if keep[g]:
            for disk in range(g * k, g * k + k):
                for other in neighbours[disk]:
                    if other // k > g:
                        keep[other // k] = False
    return np.concatenate([placed, groups[keep].reshape(-1, 2)])


def saturate(box, d):
    """RSA carried on until no point of the periodic box can take a disk."""
    cells = int(np.ceil(2 * box / d))
    side = box / cells
    axis = np.arange(cells) * side
    corners = np.array(np.meshgrid(axis, axis)).reshape(2, -1).T
    quarter = np.array([[0, 0], [0, 1], [1, 0], [1, 1]])
    placed = np.empty((0, 2))
    while len(corners):
        pick = rng.integers(len(corners), size=2 * len(corners))
        trial = (corners[pick] + side * rng.random((len(pick), 2))) % box
        placed = insert(placed, trial[:, None, :], box, d)
        side /= 2
        corners = (corners[:, None, :] + side * quarter).reshape(-1, 2)
        tree = cKDTree(placed, boxsize=box)
        nearest = tree.query((corners + side / 2) % box)[0]
        # a cell is dropped only if it lies wholly inside one exclusion circle
        corners = corners[nearest + side / np.sqrt(2) >= d]
    return placed


def finite_dose(box, d, doses, k):
    """Coverage after given numbers of attempts per d^2; k = 1 or 2 disks."""
    placed, done, result = np.empty((0, 2)), 0, []
    for dose in doses:
        target = int(dose * box**2 / d**2)
        while done < target:
            m = min(10000, target - done)
            centre = rng.random((m, 1, 2)) * box
            if k == 2:
                angle = 2 * np.pi * rng.random(m)
                half = d / 2 * np.stack([np.cos(angle), np.sin(angle)], axis=1)
                centre = centre + np.stack([half, -half], axis=1)
            placed = insert(placed, centre % box, box, d)
            done += m
        result.append(len(placed) * np.pi * d**2 / 4 / box**2)
    return result


# inputs and the two inferred diameters
n = 5.0
theta_hex = np.pi / (2 * np.sqrt(3))
theta_rsa = 0.547
theta_low = np.pi / (6 * np.sqrt(3))
d_hex = diameter(theta_hex, n)
d_rsa = diameter(theta_rsa, n)
d_low = diameter(theta_low, n)

# hexagonal packing: count lattice points in a large circle
radius = 40.0
i, j = np.meshgrid(np.arange(-250, 251), np.arange(-250, 251))
x, y = d_hex * (i + j / 2), d_hex * j * np.sqrt(3) / 2
n_hex_count = np.sum(x**2 + y**2 < radius**2) / (np.pi * radius**2)
assert abs(n_hex_count - n) < 0.02  # rim of the counting circle

# random adsorption: deposit disks of the inferred size and count them
box, runs = 18.0, 12
layers = [saturate(box, d_rsa) for _ in range(runs)]
density = np.array([len(p) for p in layers]) / box**2
n_sim, n_err = density.mean(), density.std(ddof=1) / np.sqrt(runs)
theta_sim = n_sim * np.pi * d_rsa**2 / 4
theta_err = n_err * np.pi * d_rsa**2 / 4
d_sim = diameter(theta_sim, n)
assert abs(n_sim - n) < 0.03  # a few standard errors of the finite sample

# triangle bounds, and an independent proof that the last layer is saturated
points = layers[-1]
shifts = [(a * box, b * box) for a in (-1, 0, 1) for b in (-1, 0, 1)]
images = np.concatenate([points + np.array(s) for s in shifts])
margin = 4 * d_rsa
images = images[np.all((images > -margin) & (images < box + margin), axis=1)]
tri = images[Delaunay(images).simplices]
middle = tri.mean(axis=1)
tri = tri[np.all((middle >= 0) & (middle < box), axis=1)]
sides = np.linalg.norm(tri - np.roll(tri, 1, axis=1), axis=2)
u, v = tri[:, 1] - tri[:, 0], tri[:, 2] - tri[:, 0]
area = np.abs(u[:, 0] * v[:, 1] - u[:, 1] * v[:, 0]) / 2
circumradius = sides.prod(axis=1) / (4 * area)
assert len(tri) == 2 * len(points)
assert abs(area.sum() / box**2 - 1) < 1e-9
assert sides.min() >= d_rsa * (1 - 1e-9)
assert circumradius.max() < d_rsa
assert area.min() >= np.sqrt(3) / 4 * d_rsa**2
assert area.max() <= 3 * np.sqrt(3) / 4 * d_rsa**2

# neglected effects: unfinished dose, and arrival in touching pairs
doses = (10, 100)
single = np.mean([finite_dose(box, d_rsa, doses, 1) for _ in range(3)], axis=0)
paired = np.mean([finite_dose(box, d_rsa, doses, 2) for _ in range(3)], axis=0)
assert single[0] < single[1] < theta_sim
assert paired[0] < paired[1]

# gas impingement of Al(CH3)3 during one pulse
pressure_torr, temperature, pulse = 0.1, 473.0, 0.1
mass = (26.982 + 3 * 12.011 + 9 * 1.008) * const.atomic_mass
flux = pressure_torr * const.torr / np.sqrt(
    2 * np.pi * mass * const.k * temperature)
hits = flux * pulse * (d_rsa * 1e-9)**2

# rough van der Waals size, and softness for an r^-12 repulsion
d_vdw = 0.40
theta_vdw = n * np.pi * d_vdw**2 / 4
t_cold, t_hot = 450.0, 600.0
soft_shift = 1 - (t_cold / t_hot)**(1 / 12)
theta_rcp = 0.84

print(f"input methyl density: {n:.1f} per nm^2")
print(f"hexagonal coverage: {theta_hex:.4f}")
print(f"RSA coverage used: {theta_rsa:.3f}")
print(f"diameter, hexagonal: {d_hex:.4f} nm = {10*d_hex:.2f} angstrom")
print(f"diameter, RSA: {d_rsa:.4f} nm = {10*d_rsa:.2f} angstrom")
print(f"ratio hexagonal/RSA diameter: {d_hex/d_rsa:.3f}")
print(f"lowest coverage of any saturated layer: {theta_low:.4f}")
print(f"smallest diameter of any saturated layer: {d_low:.4f} nm")
print(f"hexagonal density by counting: {n_hex_count:.3f} per nm^2")
print(f"RSA box side: {box:.1f} nm, independent layers: {runs}")
print(f"mean disks per RSA layer: {n_sim*box**2:.0f}")
print(f"RSA density simulated: {n_sim:.3f} +- {n_err:.3f} per nm^2")
print(f"RSA coverage simulated: {theta_sim:.4f} +- {theta_err:.4f}")
print(f"diameter from simulated coverage: {d_sim:.4f} nm")
print(f"triangles per disk in last layer: {len(tri)/len(points):.3f}")
print(f"largest circumradius / d: {circumradius.max()/d_rsa:.4f}")
print(f"smallest triangle side / d: {sides.min()/d_rsa:.4f}")
print(f"random close packing coverage (rough): {theta_rcp:.2f}")
print(f"diameter, random close packing: {diameter(theta_rcp, n):.3f} nm")
print(f"van der Waals diameter (rough input): {d_vdw:.2f} nm")
print(f"coverage it implies at input density: {theta_vdw:.3f}")
for name, theta in (("hexagonal", theta_hex), ("RSA", theta_rsa)):
    allowed = 4 * theta / (np.pi * d_vdw**2)
    print(f"density allowed at that size, {name}: {allowed:.2f} per nm^2")
for trial_n in (0.9 * n, 1.1 * n):
    print(f"density {trial_n:.1f} per nm^2: hexagonal "
          f"{diameter(theta_hex, trial_n):.3f} nm, RSA "
          f"{diameter(theta_rsa, trial_n):.3f} nm")
for dose, one, two in zip(doses, single, paired):
    print(f"{dose} attempts per d^2, singles: coverage {one:.3f}, "
          f"inferred d {diameter(one, n):.3f} nm")
    print(f"{dose} attempts per d^2, pairs: coverage {two:.3f}, "
          f"inferred d {diameter(two, n):.3f} nm")
print(f"pulse: {pressure_torr} Torr, {temperature:.0f} K, {pulse} s")
print(f"gas hits per d^2 in the pulse: {hits:.0f}")
print(f"sticking chance needed for 100 attempts per d^2: {100/hits:.3f}")
print(f"soft-core shrinkage of d, {t_cold:.0f} to {t_hot:.0f} K: "
      f"{100*soft_shift:.1f} percent")
print("finished without a failed check")
```

Running it gives:

```
input methyl density: 5.0 per nm^2
hexagonal coverage: 0.9069
RSA coverage used: 0.547
diameter, hexagonal: 0.4806 nm = 4.81 angstrom
diameter, RSA: 0.3732 nm = 3.73 angstrom
ratio hexagonal/RSA diameter: 1.288
lowest coverage of any saturated layer: 0.3023
smallest diameter of any saturated layer: 0.2775 nm
hexagonal density by counting: 5.005 per nm^2
RSA box side: 18.0 nm, independent layers: 12
mean disks per RSA layer: 1627
RSA density simulated: 5.023 +- 0.009 per nm^2
RSA coverage simulated: 0.5495 +- 0.0010
diameter from simulated coverage: 0.3741 nm
triangles per disk in last layer: 2.000
largest circumradius / d: 0.9997
smallest triangle side / d: 1.0000
random close packing coverage (rough): 0.84
diameter, random close packing: 0.462 nm
van der Waals diameter (rough input): 0.40 nm
coverage it implies at input density: 0.628
density allowed at that size, hexagonal: 7.22 per nm^2
density allowed at that size, RSA: 4.35 per nm^2
density 4.5 per nm^2: hexagonal 0.507 nm, RSA 0.393 nm
density 5.5 per nm^2: hexagonal 0.458 nm, RSA 0.356 nm
10 attempts per d^2, singles: coverage 0.466, inferred d 0.344 nm
10 attempts per d^2, pairs: coverage 0.438, inferred d 0.334 nm
100 attempts per d^2, singles: coverage 0.518, inferred d 0.363 nm
100 attempts per d^2, pairs: coverage 0.491, inferred d 0.353 nm
pulse: 0.1 Torr, 473 K, 0.1 s
gas hits per d^2 in the pulse: 2650
sticking chance needed for 100 attempts per d^2: 0.038
soft-core shrinkage of d, 450 to 600 K: 2.4 percent
finished without a failed check
```
